# Coriolis coupling as a curved gauge potential: the triatomic case: a numerical check

```python
# Coriolis coupling of a triatomic as a gauge potential on shape space.
# r_i = R x_i(q); M inertia tensor; A_mu = M^-1 sum m x cross d_mu x (Coriolis potential);
# B_mn = d_m A_n - d_n A_m - A_m x A_n; new frame x' = S^T x: A' = S^T A - gamma, B' = S^T B.
# Jacobi vectors rho1, rho2; w = (rho1^2-rho2^2, 2 rho1.rho2, 2 (rho1 x rho2)_z), |w| = Izz.
# Under test: B = z w.(dw x dw)/(2|w|^3), |B| = 2/Izz, and at zero angular momentum a closed
# shape cycle turns the molecule by dchi = -oint A = -Omega/2 (Omega: solid angle of w).
# Shape q = (r,u,alpha): bonds r+u, r-u, bond angle 2 alpha. Masses (A,B1,B2) in u, lengths in Angstrom.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import null_space
rng = np.random.default_rng(1)
E = np.eye(3); HC = 1e-30; H = 1e-4; pi = np.pi

def hat(v): return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])
def vee(W): return np.array([W[2, 1], W[0, 2], W[1, 0]])
def rot(k, t):
    K = hat(E[k]); return E + np.sin(t)*K + (1 - np.cos(t))*(K @ K)
def geom(q, m):  # bisector frame
    r, u, al = q; z = 0*(r + u + al)
    x = np.array([[z, z, z], [-(r+u)*np.sin(al), (r+u)*np.cos(al), z], [(r-u)*np.sin(al), (r-u)*np.cos(al), z]])
    return x - m @ x/m.sum()
def tilt(q): return rot(2, 0.7*q[0] + 1.1*q[2]) @ rot(0, 0.4 + 0.9*q[1] + 0.5*q[2]) @ rot(1, 0.8*q[0]*q[2])
def deriv(f, q): return np.array([f(q + 1j*HC*e).imag/HC for e in np.eye(len(q))])  # complex step
def connection(f, q, m):  # everything from the definitions
    x = np.real(f(q)); dx = deriv(f, q)
    M = sum(mi*(xi @ xi*E - np.outer(xi, xi)) for mi, xi in zip(m, x))
    A = np.array([np.linalg.solve(M, m @ np.cross(x, d)) for d in dx])
    g = np.einsum('i,aik,bik->ab', m, dx, dx) - A @ M @ A.T
    return x, dx, M, A, g
def curvature(f, q, m):
    A = connection(f, q, m)[3]
    dA = np.array([(connection(f, q+H*e, m)[3] - connection(f, q-H*e, m)[3])/(2*H) for e in E])
    curl = dA - dA.transpose(1, 0, 2)
    return curl - np.cross(A[:, None, :], A[None, :, :]), curl
def wvec(x, m):
    m12 = m[1] + m[2]
    p = np.sqrt(m[1]*m[2]/m12)*(x[2] - x[1])
    s = np.sqrt(m[0]*m12/m.sum())*((m[1]*x[1] + m[2]*x[2])/m12 - x[0])
    return np.array([p @ p - s @ s, 2*(p @ s), 2*(p[0]*s[1] - p[1]*s[0])])
def monopole(q, m):
    f = lambda y: wvec(geom(y, m), m)
    w = f(q); J = deriv(f, q); n = np.linalg.norm(w)
    return np.cross(J[:, None, :], J[None, :, :]) @ w/(2*n**3), J @ J.T/(4*n), n

Jb = np.array([-1j*hat(e) for e in E])  # body generators acting on the coefficients c of R c
assert np.allclose(Jb[0] @ Jb[1] - Jb[1] @ Jb[0], -1j*Jb[2])
for trial in range(4):  # random masses and shapes; finite-difference error is of order H^2
    m = rng.uniform(5, 40, 3)
    q = np.array([rng.uniform(1.2, 1.8), rng.uniform(-0.3, 0.3), rng.uniform(0.5, 1.2)])
    fb = lambda y: geom(y, m); ft = lambda y: geom(y, m) @ tilt(y)
    x, dx, M, A, g = connection(ft, q, m)
    basis = np.array([np.cross(e, x) for e in E] + list(dx))
    G = np.einsum('i,aik,bik->ab', m, basis, basis)  # Cartesian kinetic metric in (omega, qdot)
    om, qd, L, p = rng.normal(size=(4, 3)); v = np.r_[om, qd]; P = np.r_[L, p]
    o = om + qd @ A
    assert abs(v @ G @ v - (o @ M @ o + qd @ g @ qd)) < 1e-9*(v @ G @ v)
    assert np.allclose((G @ v)[:3], M @ o, rtol=1e-10, atol=1e-9)
    kin = p - A @ L; Hc = P @ np.linalg.solve(G, P)
    assert abs(Hc - (L @ np.linalg.solve(M, L) + kin @ np.linalg.solve(g, kin))) < 1e-9*Hc
    S = tilt(q); gam = np.array([vee(S.T @ d) for d in deriv(tilt, q)])
    _, _, Mb, Ab, gb = connection(fb, q, m)
    assert np.allclose(A, Ab @ S - gam, atol=1e-10) and np.allclose(g, gb, atol=1e-9)
    Bm, gw, wn = monopole(q, m)
    assert abs(wn - Mb[2, 2]) < 1e-10*wn and np.allclose(gw, g, atol=1e-9)
    Bt, curl = curvature(ft, q, m); target = Bm[:, :, None]*S[2]
    assert np.allclose(Bt, target, atol=1e-6) and abs(curl - target).max() > 1e-2
    gi = np.linalg.inv(g)
    inv = 0.5*np.einsum('abk,cdk,ac,bd', Bt, Bt, gi, gi)
    assert abs(inv*Mb[2, 2]**2/4 - 1) < 1e-5
    c0 = rng.normal(size=3); kv = rng.normal(size=3)
    AJ = lambda y: np.einsum('ak,kbc->abc', connection(ft, y, m)[3], Jb)
    psi = lambda y: c0*np.exp(1j*kv @ y)
    one = lambda y, n: kv[n]*psi(y) - AJ(y)[n] @ psi(y)
    two = lambda a, n: -1j*(one(q+H*E[a], n) - one(q-H*E[a], n))/(2*H) - AJ(q)[a] @ one(q, n)
    assert np.allclose(two(1, 2) - two(2, 1), 1j*np.einsum('k,kbc->bc', target[1, 2], Jb) @ psi(q), atol=2e-6)
    # Eckart frame with a random orthonormal vibrational basis
    x0 = geom(q, m); sm = np.sqrt(m)[:, None]
    ext = [(sm*e).ravel() for e in np.ones((3, 3, 3))*E[:, None, :]] + [(sm*np.cross(e, x0)).ravel() for e in E]
    lv = null_space(np.array(ext)); assert lv.shape[1] == 3
    lv = (lv @ np.linalg.qr(rng.normal(size=(3, 3)))[0]).T.reshape(3, 3, 3)
    fe = lambda Q: x0 + np.tensordot(Q, lv, 1)/sm
    zeta = np.cross(lv[:, None], lv[None, :]).sum(2)[:, :, 2]
    assert abs(connection(fe, np.zeros(3), m)[3]).max() < 1e-12
    assert np.allclose(curvature(fe, np.zeros(3), m)[0][:, :, 2], 2*zeta/wn, atol=1e-8)
    dual = np.array([zeta[1, 2], zeta[2, 0], zeta[0, 1]])
    breathing = np.einsum('aik,ik->a', lv, sm*x0)/np.sqrt(wn)
    assert abs(dual @ dual - 1) < 1e-10 and abs(abs(dual @ breathing) - 1) < 1e-10
zeta_sum = dual @ dual

# ---------- worked example ----------
m = np.array([20., 10., 10.]); r0 = 1.5; al0 = np.radians(50); a = 0.15; be = np.radians(7.5)
mu = m[1]/m.sum(); q0 = np.array([r0, 0, al0]); x0 = geom(q0, m); sm = np.sqrt(m)[:, None]
def cyc(s, f=1.0): return np.array([r0 + 0*s, f*a*np.sin(s), al0 + f*be*np.cos(s)])
def A_closed(q):
    r, u, al = q; s, c = np.sin(al), np.cos(al)
    return np.array([4*mu*s*c*u, -4*mu*s*c*r, 4*r*u*(1-mu)])/(2*(r*r+u*u) - 4*mu*(u*u*s*s + r*r*c*c))
for q in ([1.4, 0.2, 0.7], [1.7, -0.1, 1.1]):
    Ad = connection(lambda y: geom(y, m), np.array(q), m)[3]
    assert np.allclose(Ad[:, 2], A_closed(q), atol=1e-12) and abs(Ad[:, :2]).max() < 1e-12
dfac = 1 - 2*mu*np.cos(al0)**2; Bua = 2*(1 - 2*mu)/(r0*dfac**2)
assert abs(curvature(lambda y: geom(y, m), q0, m)[0][1, 2, 2] - Bua) < 1e-6
sg = np.linspace(0, 2*pi, 128, endpoint=False)
def As_bis(s, f=1.0): return A_closed(cyc(s, f)) @ np.array([0, f*a*np.cos(s), -f*be*np.sin(s)])
def turn_closed(f): return -2*pi*np.mean([As_bis(s, f) for s in sg])
def eckart(y):
    x = geom(cyc(y[0]), m)
    return x @ rot(2, np.arctan((m @ np.cross(x, x0))[2]/np.sum(m[:, None]*x*x0))).T
assert abs(m @ np.cross(x0, eckart([0.9]))).max() < 1e-10
As_eck = lambda s: connection(eckart, np.array([s]), m)[3][0, 2]
def align_turn(shapes):  # successive least-squares alignment of mass-weighted geometries
    X = shapes[0]
    for y in shapes[1:]:
        Pm, _, Vt = np.linalg.svd(X.T @ y)
        U = Pm @ np.diag([1, 1, np.linalg.det(Pm @ Vt)]) @ Vt; X = y @ U.T
    return np.arctan2(U[1, 0], U[0, 0])
def solid_angle(ws):
    n = ws/np.linalg.norm(ws, axis=1)[:, None]; c = n.mean(0); c /= np.linalg.norm(c)
    p, s = n[:-1], n[1:]
    return 2*np.arctan2(np.cross(p, s) @ c, 1 + p @ c + s @ c + (p*s).sum(1)).sum()
sf = np.linspace(0, 2*pi, 2001)  # polygon error is of order (2 pi/2000)^2 relative
path = lambda c: [sm*geom(c(s), m) for s in sf]
d_closed = turn_closed(1.0); d_eck = -2*pi*np.mean([As_eck(s) for s in sg])
Om = solid_angle(np.array([wvec(geom(cyc(s), m), m) for s in sf]))
d_align = align_turn(path(cyc)); d_speed = align_turn(path(lambda s: cyc(s + 0.6*np.sin(s))))
d_rev = align_turn(path(lambda s: cyc(-s)))
d_sym = align_turn(path(lambda s: np.array([r0 + a*np.sin(s), 0, al0 + be*np.cos(s)])))
d_br = align_turn(path(lambda s: np.array([r0 + a*np.sin(s), 0.1*(r0 + a*np.sin(s)), al0 + be*np.cos(s)])))
fs = lambda y: geom(cyc(y[0]), m) @ tilt(cyc(y[0]))
ode = lambda s, R: (-R.reshape(3, 3) @ hat(connection(fs, np.array([s]), m)[3][0])).ravel()
Rt = solve_ivp(ode, [0, 2*pi], E.ravel(), method='DOP853', rtol=1e-10, atol=1e-12).y[:, -1].reshape(3, 3)
S0 = tilt(cyc(0.0)); d_tilt = np.arcsin(vee(Rt - Rt.T) @ S0[2]/2)
assert np.allclose(Rt, S0.T @ rot(2, d_closed) @ S0, atol=1e-8)
assert abs(d_eck - d_closed) < 1e-10
for d in (-Om/2, d_align, d_speed, -d_rev): assert abs(d - d_closed) < 1e-6
assert abs(d_sym) < 1e-9 and abs(d_br) < 1e-9
lead = pi*a*be*Bua; err = lambda f: turn_closed(f)/(lead*f*f) - 1
ratio = err(0.2)/err(0.1); assert abs(err(0.1)) < 2e-3 and abs(ratio - 4) < 0.1
kap = np.radians(60)
def jac(s):
    w = np.array([np.sin(kap)*np.cos(s), np.sin(kap)*np.sin(s), np.cos(kap)]); ph = np.arctan2(w[2], w[1])
    return np.array([np.sqrt((1+w[0])/2)*E[0], np.sqrt((1-w[0])/2)*np.array([np.cos(ph), np.sin(ph), 0])])
d_big = align_turn([jac(s) for s in sf]); assert abs(d_big + pi*(1 - np.cos(kap))) < 1e-5

# Newton's equations, central pair forces with driven rest lengths and damping, period 1
ks, gd = 2000., 100.; pairs = [(0, 1), (0, 2), (1, 2)]
def newton(t, y):
    x = y[:9].reshape(3, 3); v = y[9:].reshape(3, 3); F = np.zeros((3, 3))
    r, u, al = cyc(2*pi*t)
    rest = (r+u, r-u, np.sqrt(2*r*r + 2*u*u - 2*(r*r-u*u)*np.cos(2*al)))
    for (i, j), d0 in zip(pairs, rest):
        d = x[j] - x[i]; n = np.sqrt(d @ d); e = d/n
        f = (ks*(n - d0) + gd*((v[j] - v[i]) @ e))*e; F[i] += f; F[j] -= f
    return np.r_[y[9:], (F/m[:, None]).ravel()]
sol = solve_ivp(newton, [0, 11], np.r_[geom(cyc(0.0), m).ravel(), np.zeros(9)], method='DOP853',
                rtol=1e-10, atol=1e-12, t_eval=np.linspace(10, 11, 2001))
X = sol.y[:9].T.reshape(-1, 3, 3); V = sol.y[9:].T.reshape(-1, 3, 3)
W = np.array([wvec(x, m) for x in X]); gap = np.linalg.norm(W[-1] - W[0])/np.linalg.norm(W[0])
Lmax = abs(np.einsum('i,tik->tk', m, np.cross(X, V))).max()
b0, b1 = X[0, 2] - X[0, 1], X[-1, 2] - X[-1, 1]
d_newt = np.arctan2(np.cross(b0, b1)[2], b0 @ b1); Om_n = solid_angle(W)
assert gap < 1e-7 and Lmax < 1e-6 and abs(d_newt) > 1e-2 and abs(d_newt + Om_n/2) < 1e-6

w0 = wvec(x0, m); Izz = np.linalg.norm(w0)
print(f"masses m_A, m_B = {m[0]:.0f}, {m[1]:.0f} u; mu = m_B/M = {mu:.4f}")
print(f"r0 = {r0:.2f} A; alpha0 = {np.degrees(al0):.1f} deg (half bond angle)")
print(f"amplitudes a = {a:.2f} A; beta = {np.degrees(be):.1f} deg = {be:.6f} rad")
print(f"w at reference = ({w0[0]:.4f}, {w0[1]:.4f}, {w0[2]:.4f}) u A^2")
print(f"Izz = |w| = {Izz:.4f} u A^2; |B| = 2/Izz = {2/Izz:.6f} rad/(u A^2)")
print(f"1 - 2 mu cos^2(alpha0) = {dfac:.6f}")
print(f"B_u,alpha = {Bua:.6f} 1/A")
print(f"sum of zeta^2 (random triangle, random basis) = {zeta_sum:.10f}")
print(f"A_s at s=0: bisector {As_bis(0.0):.6f}, Eckart {As_eck(0.0):.6f} (rad per rad of s)")
print(f"A_s at s=pi/2: bisector {As_bis(pi/2):.6f}, Eckart {As_eck(pi/2):.6f} (rad per rad of s)")
print(f"leading order pi a beta B = {lead:.6f} rad = {np.degrees(lead):.4f} deg")
print(f"dchi, closed-form bisector integral = {d_closed:.6f} rad = {np.degrees(d_closed):.4f} deg")
print(f"dchi, Eckart-frame integral = {d_eck:.6f} rad")
print(f"solid angle Omega = {Om:.6f} sr; -Omega/2 = {-Om/2:.6f} rad")
print(f"dchi, stepwise alignment = {d_align:.6f} rad")
print(f"dchi, tilted frame ordered product = {d_tilt:.6f} rad")
print(f"dchi, non-uniform speed = {d_speed:.6f} rad; reversed = {d_rev:.6f} rad")
print(f"null cycles |dchi|: C2v {abs(d_sym):.1e} rad; breathing+bend at u/r=0.1 {abs(d_br):.1e} rad")
print(f"full/leading - 1 = {err(1.0):.5f}; error ratio, amplitude scale 0.2 vs 0.1 = {ratio:.3f}")
print(f"cycles per full turn = {2*pi/d_closed:.1f}")
print(f"circle kappa = {np.degrees(kap):.0f} deg about w3: dchi = {d_big:.5f} rad = {np.degrees(d_big):.3f} deg")
print(f"Newton run: k = {ks:.0f} u/T^2, damping = {gd:.0f} u/T, period T, measured in period 11")
print(f"Newton: relative shape closure = {gap:.1e}; max |L| = {Lmax:.1e} u A^2/T")
print(f"Newton: turn per period = {d_newt:.6f} rad; -Omega/2 of its loop = {-Om_n/2:.6f} rad")
print("done: every assertion held")
```

Output:

```
masses m_A, m_B = 20, 10 u; mu = m_B/M = 0.2500
r0 = 1.50 A; alpha0 = 50.0 deg (half bond angle)
amplitudes a = 0.15 A; beta = 7.5 deg = 0.130900 rad
w at reference = (17.1106, -0.0000, 31.3364) u A^2
Izz = |w| = 35.7035 u A^2; |B| = 2/Izz = 0.056017 rad/(u A^2)
1 - 2 mu cos^2(alpha0) = 0.793412
B_u,alpha = 1.059037 1/A
sum of zeta^2 (random triangle, random basis) = 1.0000000000
A_s at s=0: bisector -0.026480, Eckart -0.009316 (rad per rad of s)
A_s at s=pi/2: bisector -0.024529, Eckart -0.010192 (rad per rad of s)
leading order pi a beta B = 0.065327 rad = 3.7429 deg
dchi, closed-form bisector integral = 0.065256 rad = 3.7389 deg
dchi, Eckart-frame integral = 0.065256 rad
solid angle Omega = -0.130511 sr; -Omega/2 = 0.065256 rad
dchi, stepwise alignment = 0.065256 rad
dchi, tilted frame ordered product = 0.065256 rad
dchi, non-uniform speed = 0.065256 rad; reversed = -0.065256 rad
null cycles |dchi|: C2v 4.4e-18 rad; breathing+bend at u/r=0.1 2.4e-16 rad
full/leading - 1 = -0.00109; error ratio, amplitude scale 0.2 vs 0.1 = 4.002
cycles per full turn = 96.3
circle kappa = 60 deg about w3: dchi = -1.57080 rad = -90.000 deg
Newton run: k = 2000 u/T^2, damping = 100 u/T, period T, measured in period 11
Newton: relative shape closure = 1.2e-12; max |L| = 1.7e-10 u A^2/T
Newton: turn per period = 0.092237 rad; -Omega/2 of its loop = 0.092237 rad
done: every assertion held
```
